# Why field-dependent mobility prevents splitting transistor current into source and drain parts: a numerical check

```python
# RESULT UNDER TEST
# A uniform MOS channel carries I = W*mu*Q*dV/dx, the same at every x.
# If mu = mu(Q): I = (W/L)*[F(VS) - F(VD)], F(V) = integral of mu*Q from V up.
# If mu falls with lateral field E = dpsi/dx, no such separation exists; for
# mu = muc(Q)/(1 + muc*E/vsat): I = W*(F_S - F_D)/(L + H_S - H_D).
# Q: mobile charge per area (positive), V: electron quasi-Fermi potential,
# psi: surface potential, q = Q/(2*n*Cox*phit), VP: pinch-off potential,
# phit: thermal voltage, n: slope factor, H: length function of the field law.
# All quantities are SI inside the program; the printout uses device units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw

T = 300.0
phit = sc.k * T / sc.e
tox, L, W = 4e-9, 1e-6, 10e-6
eps_ox, eps_si = 3.9 * sc.epsilon_0, 11.7 * sc.epsilon_0
Cox = eps_ox / tox
n, VP = 1.15, 1.0
mu0, Q0, vsat = 400e-4, 2e-2, 1e5
Qunit = 2 * n * Cox * phit
theta = Qunit / Q0


def q_of_V(V):
    """Solve VP - V = phit*(2q + ln q)."""
    return float(lambertw(2 * np.exp((VP - V) / phit)).real) / 2


def mob_charge(Q, E):
    return mu0 / (1 + Q / Q0) + 0 * E


def mob_screened(Q, E):
    """Another charge-only mobility, not monotonic in Q."""
    return mu0 / (1 + Q / Q0 + 5e-4 / Q) + 0 * E


def mob_field(Q, E):
    m = mob_charge(Q, 0)
    return m / (1 + m * E / vsat)


def mob_root(Q, E):
    m = mob_charge(Q, 0)
    return m / np.sqrt(1 + (m * E / vsat) ** 2)


def solve_channel(QS, QD, length, mobility, cells=4000):
    """Profile on an x grid from drift plus diffusion, any mu(Q, E).
    The cell flux mu*(Qmean*dpsi - phit*dQ)/h equals -mu*dPhi/h,
    where Phi = Q^2/(2 n Cox) + phit*Q."""
    h = length / cells
    c = n * Cox
    phiS, phiD = [Q * Q / (2 * c) + phit * Q for Q in (QS, QD)]
    mu = mobility(np.full(cells, (QS + QD) / 2), np.zeros(cells))
    for _ in range(1000):
        steps = np.concatenate(([0.0], np.cumsum(h / mu)))
        flux = (phiS - phiD) / steps[-1]
        phi = phiS - flux * steps
        Q = c * (np.sqrt(phit**2 + 2 * phi / c) - phit)
        E = -np.diff(Q) / (c * h)
        Qm = (Q[1:] + Q[:-1]) / 2
        new = mobility(Qm, E)
        change = np.max(np.abs(new / mu - 1))
        mu = mu + 0.7 * (new - mu)
        if change < 1e-10:
            break
    assert change < 1e-10, "profile iteration did not converge"
    return {"I": W * flux, "Q": Q, "Qm": Qm, "E": E, "mu": mu, "h": h}


def device(VS, VD, mobility):
    return solve_channel(Qunit * q_of_V(VS), Qunit * q_of_V(VD), L, mobility)


def F(V):
    """Closed form of the integral of mu*Q dV from V to infinity."""
    q = q_of_V(V)
    g = 2 * q / theta + (1 - 2 / theta) * np.log1p(theta * q) / theta
    return Qunit * phit * mu0 * g


def H(V):
    return 2 * phit * mu0 / (theta * vsat) * np.log1p(theta * q_of_V(V))


def I_charge(VS, VD):
    return W * (F(VS) - F(VD)) / L


def I_field(VS, VD):
    return W * (F(VS) - F(VD)) / (L + H(VS) - H(VD))


a, b, c_, d = 0.0, 0.2, 0.4, 0.8
pairs = [(a, c_), (a, d), (b, c_), (b, d)]


def four_bias(I):
    return I[a, d] - I[a, c_] - I[b, d] + I[b, c_]


# Source function against direct quadrature over the quasi-Fermi potential
for V in (a, b, c_, d):
    def integrand(u):
        Q = Qunit * q_of_V(u)
        return mob_charge(Q, 0) * Q
    ref = quad(integrand, V, VP + 1.0, epsabs=0, epsrel=1e-10, limit=300)[0]
    assert abs(F(V) / ref - 1) < 1e-7

# Grid solutions for all four mobilities at all four bias pairs
laws = {"charge": mob_charge, "screened": mob_screened,
        "field": mob_field, "root": mob_root}
sol = {k: {p: device(*p, m) for p in pairs} for k, m in laws.items()}
cur = {k: {p: s["I"] for p, s in v.items()} for k, v in sol.items()}
D = {k: four_bias(v) for k, v in cur.items()}

for p in pairs:
    assert abs(cur["charge"][p] / I_charge(*p) - 1) < 1e-5
    assert abs(cur["field"][p] / I_field(*p) - 1) < 1e-5
    for k in ("field", "root"):
        s = sol[k][p]
        # mobility that falls with field gives less than the low-field current
        assert s["I"] < I_charge(*p) * (1 - 1e-4)
        # low-field current over current = channel mean of the mobility ratio
        ratio = np.mean(mob_charge(s["Qm"], 0) / s["mu"])
        assert abs(ratio * s["I"] / I_charge(*p) - 1) < 1e-5
    for k in laws:
        # integrating dV = I dx/(W mu Q) must return the applied voltage
        s = sol[k][p]
        drop = np.sum(s["h"] * s["I"] / (W * s["mu"] * s["Qm"]))
        assert abs(drop - (p[1] - p[0])) < 1e-5

# Separation holds for both charge-only laws and fails for both field laws
for k in ("charge", "screened"):
    assert abs(D[k]) < 1e-5 * cur[k][a, d]
for k in ("field", "root"):
    assert D[k] < -1e-3 * cur[k][a, d]

# Small drain bias: conductance is the low-field one for the field laws too
# (tolerance: finite 1 mV bias changes charge and mobility by under 0.2 %)
dV = 1e-3
QB = Qunit * q_of_V(b)
g_low = W * mob_charge(QB, 0) * QB / L
for m in (mob_field, mob_root):
    assert abs(device(b, b + dV, m)["I"] / dV / g_low - 1) < 2e-3

# Cutting the channel in two keeps the current: lengths add at fixed current
for k in ("charge", "field", "root"):
    s = sol[k][a, d]
    cut = 1600
    Qc = s["Q"][cut]
    left = solve_channel(s["Q"][0], Qc, cut * s["h"], laws[k])["I"]
    right = solve_channel(Qc, s["Q"][-1], L - cut * s["h"], laws[k])["I"]
    assert abs(left / s["I"] - 1) < 1e-5 and abs(right / s["I"] - 1) < 1e-5

# Source-end field and mobility: the drain is felt there at unchanged charge
QS = Qunit * q_of_V(a)
E_src, mu_src = {}, {}
for VD in (c_, d):
    s = sol["field"][a, VD]
    E_src[VD] = 1.5 * s["E"][0] - 0.5 * s["E"][1]
    mu_src[VD] = mob_field(QS, E_src[VD])
    I = I_field(a, VD)
    local = I / (mob_charge(QS, 0) * (W * (QS + n * Cox * phit) - I / vsat))
    assert abs(E_src[VD] / local - 1) < 1e-4
assert mu_src[d] < mu_src[c_]

QD = Qunit * q_of_V(d)
limit_ratio = I_field(a, d) / (W * vsat * (QD + n * Cox * phit))
assert limit_ratio < 1

# ---- Size of neglected effects, for the same device at VS = 0, VD = 0.8 V ----
NA, ni = 3e23, 1e16
gamma = np.sqrt(2 * sc.e * eps_si * NA) / Cox
psiP = 2 * phit * np.log(NA / ni) + VP
s = sol["field"][a, d]
psi = psiP - s["Q"] / (n * Cox)
E_drain = 1.5 * s["E"][-1] - 0.5 * s["E"][-2]
# upper estimate of the lateral Gauss term, relative to mobile charge: the
# field gradient is taken as uniform over the depletion depth, although the
# lateral field falls to zero at the depletion edge
psi_in = psi[1:-1]
depth = np.sqrt(2 * eps_si * psi_in / (sc.e * NA))
gauss = np.max(eps_si * depth * np.diff(s["E"]) / s["h"] / s["Q"][1:-1])
# square-root body charge against the straight line of slope n
Q_full = Cox * (psiP - psi + gamma * (np.sqrt(psiP) - np.sqrt(psi)))
body = np.max(np.abs(Q_full - s["Q"])) / QS
# degeneracy, lowest subband only (two valleys, in-plane mass 0.19)
N2D = 2 * 0.19 * sc.m_e * sc.k * T / (np.pi * sc.hbar**2)
cdeg = Qunit / (sc.e * N2D)


def q_degenerate(V):
    def f(q):
        return 2 * q + np.log(np.expm1(cdeg * q) / cdeg) - (VP - V) / phit
    return brentq(f, 1e-12, 40.0)


def degenerate_integrand(q):
    einstein = cdeg * q / (-np.expm1(-cdeg * q))
    return (2 * q + einstein) / (1 + theta * q)


I_deg = (W / L * Qunit * phit * mu0
         * quad(degenerate_integrand, q_degenerate(d), q_degenerate(a))[0])
deg_change = I_deg / I_charge(a, d) - 1
# oxide added by an inversion layer with an assumed depth of 1 nm; the layer
# lies deeper at these charges and this doping, so this is a low estimate
centroid = 1e-9 * eps_ox / eps_si / tox
# series resistance, 200 ohm um at each end
R = 200e-6 / W


def with_resistance(model, VS, VD):
    I = 0.0
    for _ in range(200):
        I = model(VS + R * I, VD - R * I)
    assert abs(model(VS + R * I, VD - R * I) / I - 1) < 1e-10
    return I


I_R = with_resistance(I_field, a, d)
D_R = four_bias({p: with_resistance(I_charge, *p) for p in pairs})
assert abs(D_R) > 1e-3 * I_charge(a, d)
# self-heating: disc of the channel area on bulk silicon, 148 W/(m K)
radius = np.sqrt(W * L / np.pi)
heating = I_field(a, d) * (d - a) / (4 * 148.0 * radius)
# gate tunnelling: WKB through 3.1 eV barrier, mass 0.4, attempt rate 1e14/s
Vox = QS / Cox + gamma * np.sqrt(psi[0])
assert Vox < 3.1
kfac = np.sqrt(2 * 0.4 * sc.m_e * sc.e) / sc.hbar
wkb = 4 * kfac * tox / (3 * Vox) * (3.1**1.5 - (3.1 - Vox) ** 1.5)
I_gate = W * L * QS * 1e14 * np.exp(-wkb)

uA = 1e6
print(f"T = {T:.0f} K, thermal voltage = {phit*1e3:.3f} mV")
print(f"tox = {tox*1e9:.1f} nm, L = {L*1e9:.0f} nm, W = {W*1e9:.0f} nm")
print(f"Cox = {Cox*100:.4f} uF/cm2, n = {n:.2f}, VP = {VP:.2f} V")
print(f"mu0 = {mu0*1e4:.0f} cm2/Vs, Q0 = {Q0*100:.1f} uC/cm2")
print(f"vsat = {vsat*100:.1e} cm/s, theta = {theta:.5f}")
print(f"charge unit 2 n Cox phit = {Qunit*100:.5f} uC/cm2")
print("V (V) | q | Q (uC/cm2) | W F/L (uA) | H (nm)")
for V in (a, b, c_, d):
    q = q_of_V(V)
    print(f"{V:.1f} | {q:.4f} | {q*Qunit*100:.4f} | "
          f"{W*F(V)/L*uA:.2f} | {H(V)*1e9:.2f}")
print("Grid-solver currents in uA: charge-only, field law, root law")
for p in pairs:
    print(f"VS={p[0]:.1f} VD={p[1]:.1f} V: {cur['charge'][p]*uA:.2f}, "
          f"{cur['field'][p]*uA:.2f}, {cur['root'][p]*uA:.2f}")
print("Gain in uA when VD goes 0.4 -> 0.8 V: at VS=0, at VS=0.2 V")
for k in ("charge", "field", "root"):
    print(f"{k}: {(cur[k][a,d]-cur[k][a,c_])*uA:.2f}, "
          f"{(cur[k][b,d]-cur[k][b,c_])*uA:.2f}; "
          f"four-bias difference {D[k]*uA:.3f} uA")
print(f"screened charge-only law: difference {D['screened']*uA:.3f} uA")
print(f"closed field-law current, 0/0.8 V: {I_field(a,d)*uA:.2f} uA")
print(f"low-field over field-law current: {I_charge(a,d)/I_field(a,d):.4f}")
print(f"source mobility, charge-only: {mob_charge(QS,0)*1e4:.2f} cm2/Vs")
for VD in (c_, d):
    print(f"field law VD={VD:.1f} V: source field {E_src[VD]*1e-8:.5f} MV/cm,"
          f" source mobility {mu_src[VD]*1e4:.2f} cm2/Vs")
print(f"current over velocity limit at drain: {limit_ratio:.3f}")
print("Neglected effects (rough), VS=0, VD=0.8 V:")
print(f"assumed doping {NA*1e-6:.1e} cm-3")
print(f"upper estimate of lateral Gauss term / mobile charge: {gauss*100:.1f} %")
print(f"straight-line against square-root body charge / source charge: {body*100:.2f} %")
print(f"degeneracy (lowest subband only), change of charge-only current: {deg_change*100:.1f} %")
print(f"inversion-layer depth, added oxide (low estimate): {centroid*100:.1f} %")
print(f"series resistance per end: {R:.1f} ohm")
print(f"field-law current with it: {I_R*uA:.2f} uA")
print(f"charge-only four-bias difference with it: {D_R*uA:.2f} uA")
print(f"self-heating: {heating:.2f} K")
print(f"oxide voltage {Vox:.3f} V, field {Vox/tox*1e-8:.2f} MV/cm")
print(f"gate tunnel current (very sensitive to the assumed mass): {I_gate*uA:.1e} uA")
print(f"drain-end lateral field: {E_drain*1e-8:.4f} MV/cm")
print(f"drain energy / rough 1.12 eV gap: {(d-a)/1.12:.2f}")
print("done: every assertion held")
```

Printed output:

```
T = 300 K, thermal voltage = 25.852 mV
tox = 4.0 nm, L = 1000 nm, W = 10000 nm
Cox = 0.8633 uF/cm2, n = 1.15, VP = 1.00 V
mu0 = 400 cm2/Vs, Q0 = 2.0 uC/cm2
vsat = 1.0e+07 cm/s, theta = 0.02567
charge unit 2 n Cox phit = 0.05133 uC/cm2
V (V) | q | Q (uC/cm2) | W F/L (uA) | H (nm)
0.0 | 17.8985 | 0.9187 | 1389.49 | 304.60
0.2 | 14.1479 | 0.7262 | 923.73 | 249.62
0.4 | 10.4321 | 0.5355 | 540.69 | 191.17
0.8 | 3.2750 | 0.1681 | 70.62 | 65.04
Grid-solver currents in uA: charge-only, field law, root law
VS=0.0 VD=0.4 V: 848.80, 762.33, 843.27
VS=0.0 VD=0.8 V: 1318.87, 1063.97, 1274.52
VS=0.2 VD=0.4 V: 383.04, 361.89, 382.38
VS=0.2 VD=0.8 V: 853.11, 720.18, 836.73
Gain in uA when VD goes 0.4 -> 0.8 V: at VS=0, at VS=0.2 V
charge: 470.07, 470.07; four-bias difference 0.000 uA
field: 301.65, 358.29; four-bias difference -56.641 uA
root: 431.25, 454.34; four-bias difference -23.086 uA
screened charge-only law: difference 0.000 uA
closed field-law current, 0/0.8 V: 1063.97 uA
low-field over field-law current: 1.2396
source mobility, charge-only: 274.09 cm2/Vs
field law VD=0.4 V: source field 0.00320 MV/cm, source mobility 251.97 cm2/Vs
field law VD=0.8 V: source field 0.00463 MV/cm, source mobility 243.21 cm2/Vs
current over velocity limit at drain: 0.549
Neglected effects (rough), VS=0, VD=0.8 V:
assumed doping 3.0e+17 cm-3
upper estimate of lateral Gauss term / mobile charge: 61.0 %
straight-line against square-root body charge / source charge: 0.44 %
degeneracy (lowest subband only), change of charge-only current: -1.5 %
inversion-layer depth, added oxide (low estimate): 8.3 %
series resistance per end: 20.0 ohm
field-law current with it: 1021.95 uA
charge-only four-bias difference with it: 5.13 uA
self-heating: 0.81 K
oxide voltage 1.423 V, field 3.56 MV/cm
gate tunnel current (very sensitive to the assumed mass): 4.3e-11 uA
drain-end lateral field: 0.0330 MV/cm
drain energy / rough 1.12 eV gap: 0.71
done: every assertion held
```
